# How a model silicon–hydrogen bond breaks as the N-th power of current: a program that tests the result

```python
"""
Breaking of a silicon-hydrogen bond by single-quantum electronic excitation.

Result under test: a harmonic ladder with bound levels 0..N-1, broken on
reaching level N, breaks at the rate
    R = N * gamma * s**N * (1 - c*s + ...),   s = w/gamma,
    c = kappa*(N-1) + (2N-1)/(N-1)   for N >= 2,
so R grows as current**N when s is small and heat is negligible.

Symbols: w      electron-driven rate 0->1, proportional to the current
         gamma  relaxation rate 1->0 into the cold solid
         kappa  electron-driven rate 1->0 divided by w
         n_B    thermal occupation of the vibration
         w2     two-quantum electron-driven rate 0->2 (neglected effect)
Inside the ladder functions time is measured in units of 1/gamma.
"""
import math
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import expit

# Mean times reach about s**(-N), up to 1e100 below, and the linear solution
# loses as many digits, so the working precision must exceed that amply.
mp.mp.dps = 160


def loss_matrix(N, w, kappa, n_B=0, w2=0):
    """Matrix M of dP/dt = -M P for the bound levels; level N absorbs."""
    w, kappa, n_B, w2 = [mp.mpf(v) for v in (w, kappa, n_B, w2)]
    M = mp.matrix(N, N)
    for n in range(N):
        jumps = [(n + 1, (n + 1) * (w + n_B)),
                 (n + 2, w2 * (n + 1) * (n + 2) / 2)]
        if n > 0:
            jumps.append((n - 1, n * (kappa * w + 1 + n_B)))
        for target, rate in jumps:
            M[n, n] += rate
            if target < N:
                M[target, n] -= rate
    return M


def mean_time(N, w, kappa, n_B=0, w2=0):
    """Mean breaking time from the ground level, by linear solution."""
    M = loss_matrix(N, w, kappa, n_B, w2)
    return mp.lu_solve(M.T, mp.matrix([1] * N))[0]


def closed_time(N, w, kappa, n_B=0):
    """Derived double sum for the same mean time."""
    up = w + n_B
    q = (kappa * w + 1 + n_B) / up
    return sum(sum(q**j for j in range(p)) / p for p in range(1, N + 1)) / up


def exponent(N, w, kappa, n_B=0, w2=0):
    """Local slope d ln R / d ln I, by central difference."""
    h = mp.mpf("1e-4")
    high = mean_time(N, w * mp.exp(h), kappa, n_B, w2 * mp.exp(h))
    low = mean_time(N, w * mp.exp(-h), kappa, n_B, w2 * mp.exp(-h))
    return -(mp.log(high) - mp.log(low)) / (2 * h)


def correction(N, kappa):
    return kappa * (N - 1) + (2 * N - 1) / (N - 1)


def grid_levels(potential, x):
    """Eigenstates of p^2/2 + V(x) on a uniform sinc grid."""
    dx = x[1] - x[0]
    i = np.arange(len(x))
    d = i[:, None] - i[None, :]
    safe = np.where(d == 0, 1, d)
    kinetic = np.where(d == 0, np.pi**2 / 3, 2.0 / safe**2)
    kinetic = kinetic * (1 - 2 * (np.abs(d) % 2)) / (2 * dx**2)
    return np.linalg.eigh(kinetic + np.diag(potential))


# ---------- inputs of the example (illustrative, not typical values) ----------
# N, and with it the power of the current, depends on the breaking energy.
quantum = 0.26          # eV
breaking = 2.5          # eV, from the ground level; silane needs nearly 4 eV
lifetime = 10e-9        # s
bias = 2.0              # V
temperature = 300.0     # K
current = 1e-9          # A
eta = 2e-4              # 0->1 excitation probability per electron
k_eV = const.k / const.e
gamma = 1 / lifetime
N = math.ceil(breaking / quantum)

# ---------- test: displacement matrix elements from diagonalization ----------
x = np.linspace(-10, 10, 161)
energy, state = grid_levels(x**2 / 2, x)
X2 = (state.T @ (x[:, None] * state))**2
for n in range(N):
    assert abs(energy[n + 1] - energy[n] - 1) < 1e-8
    assert abs(X2[n + 1, n] - (n + 1) / 2) < 1e-7
    assert X2[n + 2, n] < 1e-12

# ---------- test: electron phase space between two flat leads ----------
kT = k_eV * temperature


def phase_space(energy_lost):
    """Filled source states with an empty drain state lower by energy_lost."""
    def integrand(E):
        filled = expit(-(E - bias) / kT)
        empty = expit((E - energy_lost) / kT)
        return filled * empty
    marks = sorted([energy_lost, bias])
    return quad(integrand, -3, 6, points=marks, limit=400)[0]


emit, absorb, elastic = [phase_space(v) for v in (quantum, -quantum, 0.0)]
kappa = (bias + quantum) / (bias - quantum)
assert abs(absorb / emit - kappa) < 1e-6
assert abs(emit / elastic - (1 - quantum / bias)) < 1e-6

# ---------- test: closed mean time against the linear solution ----------
for levels in (1, 2, 5, 10):
    for args in ((0.01, 1.0, 0.0), (0.3, 1.7, 0.02), (2.0, 0.5, 0.4)):
        direct = mean_time(levels, *args)
        assert abs(closed_time(levels, *args) / direct - 1) < 1e-11
# most demanding case for the working precision
tiny = mp.mpf("1e-10")
hard_ratio = closed_time(10, tiny, mp.mpf(kappa)) / mean_time(10, tiny, kappa)
assert abs(hard_ratio - 1) < 1e-30

# ---------- test: power law, its prefactor and first correction ----------
assert abs(mean_time(1, 0.2, kappa) * mp.mpf(0.2) - 1) < 1e-12
small = mp.mpf("1e-6")
for levels in (2, 3, 6, 10):
    for ratio in (0.5, 1.0, kappa):
        c_test = correction(levels, ratio)
        rate = 1 / mean_time(levels, small, ratio)
        deficit = (1 - rate / (levels * small**levels)) / small
        assert abs(deficit / c_test - 1) < 1e-3
        slope = exponent(levels, small, ratio)
        assert abs((levels - slope) / small / c_test - 1) < 1e-3

# ---------- test: slow breaking has decay constant 1/(mean time) ----------
M5 = loss_matrix(5, mp.mpf("1e-4"), kappa)
decay = sorted(mp.re(v) for v in mp.eig(M5, left=False, right=False))
T5 = mean_time(5, mp.mpf("1e-4"), kappa)
assert abs(sum(1 / v for v in decay) / T5 - 1) < 1e-25
harmonic_number = sum(1 / k for k in range(1, 5))
assert abs((T5 - 1 / decay[0]) / harmonic_number - 1) < 1e-2
M3 = np.array(loss_matrix(3, 0.02, kappa).tolist(), dtype=float)
T3 = float(mean_time(3, 0.02, kappa))
for multiple in (0.5, 1.0, 2.0):
    survival = expm(-M3 * T3 * multiple)[:, 0].sum()
    assert abs(survival / math.exp(-multiple) - 1) < 2e-4

# ---------- test: effect of heat on rate and exponent ----------
warm = mp.mpf("3e-7")
gain = mean_time(N, small, kappa) / mean_time(N, small, kappa, warm)
assert abs(gain / (1 + warm / small)**N - 1) < 1e-3
slope = exponent(N, small, kappa, warm)
assert abs(slope - N / (1 + warm / small)) < 1e-3
assert exponent(N, small, kappa, 1e-3) < 0.05

# ---------- test: first-order effect of two-quantum jumps ----------
rho_test = mp.mpf("1e-6")
for levels in (2, 4, 10):
    one = mean_time(levels, tiny, kappa)
    two = mean_time(levels, tiny, kappa, 0, rho_test * tiny**2)
    rise = (one / two - 1) / rho_test
    assert abs(rise / (levels * (levels - 1) / 4) - 1) < 1e-3

# ---------- worked example ----------
electrons = current / const.e
w_rate = eta * electrons
s = w_rate / gamma
c = correction(N, kappa)


def occupation(T):
    return 1 / math.expm1(quantum / (k_eV * T))


n_B = occupation(temperature)
leading = N * gamma * s**N
cold = float(gamma / mean_time(N, s, kappa))
full = float(gamma / mean_time(N, s, kappa, n_B))

print("Illustrative inputs, Si-H stretch under a tip")
print(f"vibrational quantum = {quantum:.2f} eV")
print(f"breaking energy from ground level = {breaking:.2f} eV")
print(f"lifetime of first excited level = {lifetime*1e9:.1f} ns")
print(f"bias = {bias:.2f} V")
print(f"temperature = {temperature:.0f} K")
print(f"current = {current*1e9:.2f} nA")
print(f"excitation probability per electron = {eta:.1e}")
print("Derived quantities")
print(f"breaking energy / quantum = {breaking/quantum:.3f}")
print(f"quanta needed N = {N}")
print(f"most quanta one electron can pay for = {int(bias/quantum)}")
print(f"relaxation rate gamma = {gamma:.3e} 1/s")
print(f"electrons per second = {electrons:.4e} 1/s")
print(f"electrons per lifetime = {electrons/gamma:.2f}")
print(f"excitation rate w = {w_rate:.4e} 1/s")
print(f"s = w/gamma = {s:.5f}")
print(f"kappa = {kappa:.4f}")
print(f"correction coefficient c = {c:.3f}")
print(f"c*s = {c*s:.4f}")
print(f"thermal occupation n_B at 300 K = {n_B:.3e}")
print(f"N*n_B/s at 300 K = {N*n_B/s:.4f}")
print("Rates at the example current")
print(f"leading law N*gamma*s^N = {leading:.4e} 1/s")
print(f"full ladder, no heat = {cold:.4e} 1/s")
print(f"full ladder, 300 K = {full:.4e} 1/s")
print(f"mean breaking time, 300 K = {1/full:.4e} s")
print(f"mean breaking time, 300 K = {1/full/const.year:.1f} years")

print("current nA | rate 1/s at 300 K | exponent no heat | exponent 300 K")
for nA in (0.25, 0.5, 1.0, 2.0, 4.0, 8.0):
    sI = s * nA * 1e-9 / current
    rate = float(gamma / mean_time(N, sI, kappa, n_B))
    e_cold = float(exponent(N, sI, kappa))
    e_warm = float(exponent(N, sI, kappa, n_B))
    print(f"{nA:5.2f} | {rate:.3e} | {e_cold:.3f} | {e_warm:.3f}")

# best exponent at 300 K: search on the ladder against the estimate
trial = np.geomspace(s / 20, s * 5, 81)
slopes = [float(exponent(N, v, kappa, n_B)) for v in trial]
best = int(np.argmax(slopes))
best_estimate = N - 2 * math.sqrt(c * N * n_B)
s_estimate = math.sqrt(N * n_B / c)
assert abs(slopes[best] - best_estimate) < 0.01
assert abs(trial[best] / s_estimate - 1) < 0.15
print(f"largest exponent at 300 K, ladder = {slopes[best]:.3f}")
print(f"largest exponent at 300 K, estimate = {best_estimate:.3f}")
print(f"estimated current for it = {s_estimate/s*current*1e9:.3f} nA")

# current that gives one break per second
log_s = brentq(lambda u: math.log(
    closed_time(N, math.exp(u), kappa, n_B) / gamma), -6, 2)
s_fast = math.exp(log_s)
fast_slope = float(exponent(N, s_fast, kappa, n_B))
print(f"current for one break per second = {s_fast/s*current*1e9:.2f} nA")
print(f"s there = {s_fast:.4f}")
print(f"exponent there = {fast_slope:.3f}")

# ---------- sizes of neglected effects ----------
print("Neglected effects at the example current")
for T in (300.0, 400.0):
    nb = occupation(T)
    factor = float(mean_time(N, s, kappa) / mean_time(N, s, kappa, nb))
    print(f"rate factor from heat at {T:.0f} K = {factor:.3f}")
w2 = eta**2 * electrons / gamma
rho = w2 / s**2
two_factor = float(mean_time(N, s, kappa) / mean_time(N, s, kappa, 0, w2))
print(f"arbitrary trial two-quantum probability eta^2 = {eta**2:.1e}")
print(f"first-order two-quantum rise = {N*(N-1)/4*rho:.3f}")
print(f"rate factor from two-quantum jumps at trial probability = {two_factor:.3f}")
two_slope = float(exponent(N, s, kappa, 0, w2))
print(f"exponent at trial two-quantum probability, no heat = {two_slope:.3f}")


# Morse well with the same first quantum and the same breaking energy.
# Its two-step strength from level 0 implies two-quantum jumps about 60 times
# stronger than the trial value. For such a bond they are no small correction
# at the example current, and the single-quantum power law fails there.
def morse_gap(anh):
    omega = quantum + 2 * anh
    return omega**2 / (4 * anh) - omega / 2 + anh / 4 - breaking


anh = brentq(morse_gap, 1e-3, 3e-2)
unit = 2 * anh
omega_reduced = (quantum + 2 * anh) / unit
depth = omega_reduced**2 / 2
xm = np.arange(-1.4, 16.0, 0.06)
em, vm = grid_levels(depth * (1 - np.exp(-xm))**2, xm)
morse_steps = int(np.sum(em < depth))
assert morse_steps == math.floor(omega_reduced - 0.5) + 1
assert abs((em[1] - em[0]) * unit - quantum) < 1e-5
assert abs((depth - em[0]) * unit - breaking) < 1e-5
Xm2 = (vm.T @ (xm[:, None] * vm))**2
mid = morse_steps // 2
print(f"Morse anharmonic constant = {anh:.5f} eV")
print(f"single steps needed in the Morse well = {morse_steps}")
print(f"two-step/one-step strength from level 0 (trial assumed only eta) = {Xm2[2,0]/Xm2[1,0]:.4f}")
print(f"same ratio from level {mid} = {Xm2[mid+2,mid]/Xm2[mid+1,mid]:.4f}")

print("success")
```

It prints:

```
Illustrative inputs, Si-H stretch under a tip
vibrational quantum = 0.26 eV
breaking energy from ground level = 2.50 eV
lifetime of first excited level = 10.0 ns
bias = 2.00 V
temperature = 300 K
current = 1.00 nA
excitation probability per electron = 2.0e-04
Derived quantities
breaking energy / quantum = 9.615
quanta needed N = 10
most quanta one electron can pay for = 7
relaxation rate gamma = 1.000e+08 1/s
electrons per second = 6.2415e+09 1/s
electrons per lifetime = 62.42
excitation rate w = 1.2483e+06 1/s
s = w/gamma = 0.01248
kappa = 1.2989
correction coefficient c = 13.801
c*s = 0.1723
thermal occupation n_B at 300 K = 4.288e-05
N*n_B/s at 300 K = 0.0343
Rates at the example current
leading law N*gamma*s^N = 9.1875e-11 1/s
full ladder, no heat = 7.7445e-11 1/s
full ladder, 300 K = 8.0109e-11 1/s
mean breaking time, 300 K = 1.2483e+10 s
mean breaking time, 300 K = 395.8 years
current nA | rate 1/s at 300 K | exponent no heat | exponent 300 K
 0.25 | 9.616e-17 | 9.957 | 9.822
 0.50 | 8.814e-14 | 9.915 | 9.846
 1.00 | 8.011e-11 | 9.831 | 9.796
 2.00 | 6.816e-08 | 9.667 | 9.649
 4.00 | 4.984e-05 | 9.354 | 9.345
 8.00 | 2.716e-02 | 8.784 | 8.780
largest exponent at 300 K, ladder = 9.847
largest exponent at 300 K, estimate = 9.846
estimated current for it = 0.447 nA
current for one break per second = 12.21 nA
s there = 0.1524
exponent there = 8.250
Neglected effects at the example current
rate factor from heat at 300 K = 1.034
rate factor from heat at 400 K = 1.507
arbitrary trial two-quantum probability eta^2 = 4.0e-08
first-order two-quantum rise = 0.360
rate factor from two-quantum jumps at trial probability = 1.418
exponent at trial two-quantum probability, no heat = 9.513
Morse anharmonic constant = 0.00714 eV
single steps needed in the Morse well = 19
two-step/one-step strength from level 0 (trial assumed only eta) = 0.0137
same ratio from level 9 = 0.0992
success
```
